Zone-boundary frequency ratio of an alternating hafnium–oxygen chain

**Problem**

Hafnium atoms of mass M = 178.5 u and oxygen atoms of mass m = 16 u alternate along a straight line. Neighbouring atoms are a distance d apart, so the pattern repeats after a = 2d. Each nearest-neighbour bond is a spring of constant C, the same for all bonds. The atoms move along the line, the displacements are small enough for the forces to be linear, and the chain is long enough for its ends to be ignored.

(a) Find the frequencies ω of the travelling waves with wave number k.

(b) Describe the two modes at the zone boundary, k = π/a, and decide which is acoustic and which is optical.

(c) Show that the ratio of the acoustic to the optical frequency at the zone boundary is about 0.30.

(d) Take C = 100 N/m and d = 0.21 nm. Evaluate the two frequencies, and compare the ratio in (c) with the one obtained if the optical frequency is taken at k = 0 instead.

(e) Find how the ratio changes if the bonds alternate in stiffness, if second neighbours are also joined by springs, if the atoms carry charges, and if there are two oxygens per hafnium, as in HfO₂.

**Solution**

**(a) The two branches**

Let uₙ be the displacement of the hafnium atom in cell n and vₙ that of the oxygen atom to its right. The hafnium atom has the oxygens n and n−1 as neighbours; the oxygen atom has the hafniums n and n+1. A spring pulls an atom towards its neighbour when the neighbour is displaced further in that direction, so Newton's law reads

M d²uₙ/dt² = C(vₙ − uₙ) + C(vₙ₋₁ − uₙ) = C(vₙ + vₙ₋₁ − 2uₙ)

m d²vₙ/dt² = C(uₙ − vₙ) + C(uₙ₊₁ − vₙ) = C(uₙ₊₁ + uₙ − 2vₙ).

All cells are alike, so we try waves whose phase advances by ka from one cell to the next:

uₙ = U exp[i(kna − ωt)], vₙ = V exp[i(kna − ωt)].

Two time derivatives give a factor −ω². The neighbour vₙ₋₁ carries an extra factor exp(−ika), and uₙ₊₁ an extra factor exp(ika). After the common exponential is cancelled,

(2C − Mω²) U = C(1 + e^(−ika)) V (1)

(2C − mω²) V = C(1 + e^(ika)) U. (2)

A solution with U and V not both zero requires the determinant to vanish:

(2C − Mω²)(2C − mω²) = C²(1 + e^(−ika))(1 + e^(ika)).

The product on the right is 2 + 2cos ka = 4cos²(ka/2). Multiplying out the left side gives

4C² − 2C(M + m)ω² + Mmω⁴ = 4C² cos²(ka/2).

Since 1 − cos² = sin², this becomes, after division by Mm,

ω⁴ − 2C(1/M + 1/m)ω² + 4C² sin²(ka/2)/(Mm) = 0.

This is a quadratic equation for ω², with the roots

ω² = C(1/M + 1/m) ± C √[(1/M + 1/m)² − 4 sin²(ka/2)/(Mm)]. (3)

The lower sign gives ω = 0 at k = 0, where the whole chain is shifted without stretching any spring. That is the acoustic branch. For small k, expanding the square root to first order in sin²(ka/2) ≈ k²a²/4 gives

ω² ≈ 2C sin²(ka/2)/(M + m) ≈ Ck²a²/[2(M + m)],

so ω is proportional to k, as for sound. The upper sign gives the optical branch, which at k = 0 has

ω² = 2C(1/M + 1/m). (4)

**(b) The modes at the zone boundary**

At k = π/a we have e^(±ika) = −1, and the right sides of (1) and (2) vanish:

(2C − Mω²) U = 0, (2C − mω²) V = 0.

The two kinds of atom have decoupled. For M ≠ m there are two separate modes:

- Hafnium moves and oxygen rests: V = 0, ω² = 2C/M.
- Oxygen moves and hafnium rests: U = 0, ω² = 2C/m.

The reason is visible in the motion. At k = π/a, atoms of one kind move oppositely in successive cells. An atom of the other kind sits midway between two such neighbours, which push it equally and in opposite directions, so it stays at rest. Each moving atom is therefore held by two springs whose far ends are fixed, and its stiffness is 2C.

To assign the modes to branches, follow (3) from k = 0 to k = π/a. As sin²(ka/2) grows from 0 to 1, the square root shrinks, so the acoustic frequency rises and the optical frequency falls. At the boundary the expression under the root is

(1/M + 1/m)² − 4/(Mm) = (1/m − 1/M)²,

which is positive for unequal masses, so the branches do not meet. Because M > m, the root itself is 1/m − 1/M, and (3) gives

acoustic: ω² = C(1/M + 1/m − 1/m + 1/M) = 2C/M

optical: ω² = C(1/M + 1/m + 1/m − 1/M) = 2C/m.

The heavy atoms move in the acoustic mode and the light atoms in the optical mode. These frequencies are the top of the acoustic branch and the bottom of the optical branch, so they also bound the gap in which the chain carries no travelling wave.

**(c) The ratio**

Dividing the two results removes the stiffness 2C:

ω_ac/ω_op = √(2C/M)/√(2C/m) = √(m/M). (5)

With the given masses,

m/M = 16/178.5 = 0.0896, ω_ac/ω_op = √0.0896 = 0.299 ≈ 0.30.

The spring constant sets the frequencies but not their ratio. Only the masses remain in (5) because both kinds of atom feel the same stiffness, 2C.

Two limits help in reading (5). If m approaches M, the ratio tends to 1 and the gap closes: the chain then has identical atoms at spacing d, and nothing distinguishes the two sublattices. If m is much smaller than M, the ratio tends to zero as √m at fixed M.

**(d) Numbers**

The values of C and d are rough, chosen to resemble a hafnium–oxygen bond. With the masses in kilograms, the wavenumber is ω/(2πc), where c is the speed of light:

acoustic, k = π/a: 138 cm⁻¹ (4.13 THz)

optical, k = π/a: 461 cm⁻¹ (13.8 THz).

Their quotient is 138/461 = 0.299, and the gap is 461 − 138 = 323 cm⁻¹. The spacing d does not enter these frequencies at fixed C; it fixes the wave number at which they occur.

From (4), the optical frequency at k = 0 exceeds that at the boundary by the factor √(1 + m/M):

461 cm⁻¹ × √1.0896 = 481 cm⁻¹.

Using this value in the denominator gives a different ratio,

√(2C/M)/√[2C(1/M + 1/m)] = √[m/(M + m)] = 0.287.

At k = 0 both kinds of atom move against each other, which is why the total mass appears here. The value 0.30 belongs to two frequencies taken at the same wave number, k = π/a.

**(e) What changes the ratio**

*Alternating bonds.* Let the springs be C(1 + δ) and C(1 − δ) in turn, with the mean C held fixed. Each atom still has total stiffness 2C, but at the boundary the pushes from its two neighbours no longer cancel. Their difference leaves a coupling 2δC, and the determinant condition becomes

(2C − Mω²)(2C − mω²) = 4δ²C².

Solving as before,

ω² = C{(1/M + 1/m) ± √[(1/m − 1/M)² + 4δ²/(Mm)]}.

The root has grown, so the acoustic frequency falls and the optical one rises. For δ = 0.2 the ratio is 0.292, which is 2.4 % below that for equal springs.

*Second neighbours.* Add springs K_Hf between successive hafniums and K_O between successive oxygens, keeping C fixed. At the boundary, successive atoms of one kind have opposite displacements, so a displacement U changes the length of each such spring by 2U. Two springs then supply a restoring force 4KU, and

ω_ac/ω_op = √{m(2C + 4K_Hf)/[M(2C + 4K_O)]}.

A spring of 10 N/m between hafniums alone multiplies the ratio by √(240/200) and gives 0.328, a rise of 9.5 %. The same spring between oxygens alone gives 0.273, a fall of 8.7 %. If K_Hf = K_O, the ratio is unchanged.

*Charges.* Give the atoms charges +Ze and −Ze, with the Coulomb force reduced by a screening constant ε. Let C remain the total nearest-neighbour constant, its Coulomb part included. The second derivative of the Coulomb energy with respect to distance acts as a spring constant. For atoms nd apart it is +A/n³ for like charges (n even) and −A/n³ for unlike charges (n odd), with

A = 2Z²e²/(4πε₀εd³).

At the boundary, the unlike atoms are at rest and contribute −2A/n³ for n = 3, 5, 7, …, counting both sides. Like atoms at n = 4, 8, … move in step and contribute nothing. Those at n = 2, 6, 10, … move oppositely and contribute 4A/n³. Write λ = 1 + 1/3³ + 1/5³ + … = 7ζ(3)/8, where ζ(3) is the sum of 1/n³ over all positive integers. The added stiffness is

4A(λ/8) − 2A(λ − 1) = 2A(1 − 3λ/4) = 2A[1 − 21ζ(3)/32].

It is the same for both kinds of atom because their charges are equal in size, so the ratio stays at √(m/M). The frequencies do change. With the rough values Z = 5 and ε = 5, A is 249 N/m, the stiffness rises from 200 to 305 N/m, and both frequencies rise by about 24 %. For this chain the ratio is thus less sensitive to polar forces than the frequencies are.

*Two oxygens per hafnium.* In cubic fluorite HfO₂, planes of hafnium and planes of oxygen alternate along [100], with two oxygens for each hafnium. Keep only hafnium–oxygen springs, of constant K, and consider motion along [100]. Each bond lies along a cube diagonal and contributes K/3 to the stiffness in that direction. Hafnium has eight such bonds and oxygen four, so their stiffnesses are 8K/3 and 4K/3. At the zone boundary the forces from the planes on either side cancel, as in the chain. Hence

ω_ac/ω_op = √[(8K/3M)/(4K/3m)] = √(2m/M) = 0.423,

which is 41 % above the chain value. Both frequencies belong to longitudinal waves. These springs alone do not hold the crystal rigid: there are eight of them per formula unit for nine coordinates, so some other small motions stretch no spring to first order. A full model of the crystal needs further forces, which can also change this ratio.

**The chain and real hafnia**

The chosen bond length is close to that in hafnia, and the model frequencies lie within the range of its lattice vibrations, which extends from zero, for long acoustic waves, to several hundred cm⁻¹. The chain nevertheless has the composition HfO. Of the changes sized in (e), correcting the composition moves the ratio most, from 0.30 to 0.42, and that figure still belongs to a simple spring model of the cubic crystal. The ferroelectric phase is orthorhombic, with unequal bonds and twelve atoms in its primitive cell, hence 36 branches; no single measured ratio corresponds to (5).

Temperature does not alter the frequencies of a chain with linear forces. At 300 K the root-mean-square stretch of a bond in the model, zero-point motion included, is 0.007 nm, about 3 % of the bond length. This measures how far the bonds explore their force law; it does not by itself give a frequency shift. If warming changed every spring constant by the same factor, the frequencies would shift and their ratio would not.

The remaining computed values are listed in the numerical output.

Numbers as computed

```
Hf mass: 178.5 u
O mass: 16.0 u
mass ratio m/M: 0.08964
spring constant C: 100 N/m
atom spacing d: 0.21 nm
repeat length a: 0.42 nm
acoustic, zone boundary: 137.9 cm^-1
acoustic, zone boundary: 4.13 THz
optical, zone boundary: 460.6 cm^-1
optical, zone boundary: 13.81 THz
gap between branches: 322.7 cm^-1
ratio acoustic/optical, zone boundary: 0.2994
optical, k = 0: 480.8 cm^-1
ratio boundary acoustic / k=0 optical: 0.2868
Neglected effects (change of ratio in percent):
bond inequality delta: 0.2
  ratio: 0.2922, change -2.4 %
second-neighbour spring: 10 N/m
  Hf-Hf only: 0.3280, change +9.5 %
  O-O only: 0.2733, change -8.7 %
polar forces: charge 5 e, screening constant 5
  Coulomb constant A: 249 N/m
  added stiffness per atom: 105 N/m
  shift of both frequencies: +24 %
  ratio: 0.2994
fluorite HfO2 along [100], two O per Hf:
  ratio: 0.4234, change +41 %
temperature of use: 300 K
  rms bond stretch: 0.0070 nm
  stretch / bond length: 3.4 %
```
